# Heavy-Hole Exchange and Electron Spin Flips: The Bir–Aronov–Pikus Rate: a numerical check

```python
"""
Result under test: Bir-Aronov-Pikus spin relaxation by nondegenerate heavy holes
    1/tau_s = 2 w = N v sigma_s,   sigma_s = (3/(4 pi)) (m A / hbar^2)^2
for H = A S.J delta(r_e - r_h), in Born approximation with plane waves and m << m_h.
w: one-way electron spin-flip rate, N: free heavy-hole density, v: electron speed,
m, m_h: electron and heavy-hole masses, A: exchange constant (energy * volume),
S: electron spin 1/2, J: hole spin 3/2 (dimensionless).
Working units: eV, nm, s; masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# ---------- inputs: rough values typical of a p-type direct-gap III-V semiconductor
m_el, m_hh, m_lh = 0.07, 0.50, 0.08
eps_r, T = 12.5, 300.0
split = 0.05e-3            # exciton exchange splitting, eV
N_cm = 1e17                # free heavy holes, cm^-3
N = N_cm * 1e-21           # nm^-3

hbar = const.hbar / const.e
hb2_m0 = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
kT = const.k * T / const.e
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
a_ex = eps_r * hb2_m0 / (m_el * coul)                    # exciton radius, static hole
kT_m0 = const.k * T / const.m_e * 1e18                   # (nm/s)^2
v_mean = np.sqrt(8 * kT_m0 / (np.pi * m_el))             # nm/s
k_mean = m_el * v_mean * hbar / hb2_m0                   # nm^-1

# ---------- spin matrices
mj = np.array([1.5, 0.5, -0.5, -1.5])
Jz = np.diag(mj).astype(complex)
Jp = np.diag(np.sqrt(3.75 - mj[1:] * (mj[1:] + 1)), 1).astype(complex)
Jm = Jp.conj().T
J = [(Jp + Jm) / 2, (Jp - Jm) / 2j, Jz]
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.diag([1.0, -1.0]).astype(complex)]
I2, I4 = np.eye(2), np.eye(4)
SJ = sum(np.kron(s / 2, j) for s, j in zip(sig, J))


def heavy(n):
    """Projector on the heavy-hole doublet with J.n = +-3/2."""
    Jn = sum(c * j for c, j in zip(n, J))
    return (Jn @ Jn - I4 / 4) / 2


# quadrature over hole directions
xg, wg = np.polynomial.legendre.leggauss(12)
phis = 2 * np.pi * np.arange(16) / 16
dirs = [(np.array([np.sqrt(1 - x * x) * np.cos(p), np.sqrt(1 - x * x) * np.sin(p), x]),
         w / 2 / 16) for x, w in zip(xg, wg) for p in phis]

# flip factor from matrix elements, and absence of a hole flip
flip_factor = 0.0
for n, w in dirs:
    P = heavy(n)
    flip_factor += w * np.trace(P @ Jp @ P @ Jm).real / 2 / 4
    Jn = sum(c * j for c, j in zip(n, J))
    for i in range(3):
        assert np.allclose(P @ J[i] @ P, n[i] * P @ Jn @ P, atol=1e-12)
assert abs(flip_factor - 3 / 8) < 1e-12


def polarization_decay(U):
    """Decay factor of <sigma_z> from the collision map, spin-independent part U."""
    total = 0.0
    rho = (I2 + sig[2]) / 2
    for n, w in dirs:
        P = heavy(n)
        PP = np.kron(I2, P)
        V = PP @ (U * np.eye(8) + SJ) @ PP
        R = np.kron(rho, P / 2)
        dR = V @ R @ V - (V @ V @ R + R @ V @ V) / 2
        total -= w * np.trace(np.kron(sig[2], I4) @ dR).real
    return total


decay_0, decay_U = polarization_decay(0.0), polarization_decay(0.7)
assert abs(decay_0 - 2 * flip_factor) < 1e-12
assert abs(decay_U - decay_0) < 1e-12

# ---------- size of the exchange constant from the exciton splitting (sign not fixed)
ev = np.linalg.eigvalsh(SJ)
spin_gap = ev[-1] - ev[0]
assert abs(spin_gap - 2) < 1e-12
norm = quad(lambda x: 4 * np.pi * x * x * np.exp(-2 * x), 0, 40)[0]
contact = 1 / (norm * a_ex**3)
A = split / (spin_gap * contact)
assert abs(A / (np.pi * a_ex**3 * split / 2) - 1) < 1e-8

# ---------- derived formula
L_ex = m_el * A / hb2_m0                      # m A / hbar^2, nm
sigma_s = 3 / (4 * np.pi) * L_ex**2           # nm^2
rate_s = N * v_mean * sigma_s
w_flip = rate_s / 2
maxwell = quad(lambda x: x**3 * np.exp(-x * x / 2), 0, 40)[0] / \
    quad(lambda x: x**2 * np.exp(-x * x / 2), 0, 40)[0]
assert abs(maxwell * np.sqrt(kT_m0 / m_el) / v_mean - 1) < 1e-8
rate_exciton = 3 * np.pi / 16 * split**2 * a_ex**6 * (m_el / hb2_m0)**2 * N * v_mean
assert abs(rate_exciton / rate_s - 1) < 1e-8


# ---------- exact s-wave scattering from a small well replacing the contact term
def exact_flip_section(length, b, k):
    """Flip cross-section; length = m A/hbar^2, well radius b, wave number k."""
    amp = []
    for sign in (1, -1):
        strength = sign * 0.75 * length / (4 * np.pi * b**3 / 3)
        K = np.sqrt(complex(k * k - 2 * strength))
        delta = np.arctan((k * np.tan(K * b) / K).real) - k * b
        amp.append((np.exp(2j * delta) - 1) / (2j * k))
    section = 0.0
    for n, w in dirs:
        F = (amp[0] + amp[1]) / 2 * I2 + (amp[0] - amp[1]) / 2 * \
            sum(c * s for c, s in zip(n, sig))
        section += 4 * np.pi * w * abs(F[1, 0])**2
    return section


speed_scan = np.array([0.3, 1.0, 2.0])
weak = np.array([exact_flip_section(L_ex / 10, 0.1, s * k_mean) for s in speed_scan])
weak_ratio = weak / (sigma_s / 100 / 2)
assert np.all(abs(weak_ratio - 1) < 5e-3)     # residue: finite radius, higher orders
flux_exponent = np.polyfit(np.log(speed_scan), np.log(weak * speed_scan), 1)[0]
assert abs(flux_exponent - 1) < 5e-3
born_ratio = exact_flip_section(L_ex, 0.5, k_mean) / (sigma_s / 2)
assert abs(born_ratio - 1) < 0.03


# ---------- two-body golden rule with finite hole mass
def overlap(c, light):
    """Sum_i Tr[P_final J_i P_initial J_i], c = cosine between hole directions."""
    Pi = heavy(np.array([0, 0, 1.0]))
    Pf = heavy(np.array([np.sqrt(1 - c * c), 0, c]))
    if light:
        Pf = I4 - Pf
    return sum(np.trace(Pf @ j @ Pi @ j).real for j in J)


for flag in (False, True):
    o0, o1 = overlap(0.0, flag), overlap(1.0, flag)
    for c in (0.37, -0.6):
        assert abs(overlap(c, flag) - o0 - (o1 - o0) * c * c) < 1e-12

rng = np.random.default_rng(7)
n_samp = 400000
gauss = rng.standard_normal((n_samp, 3))
out_dir = rng.standard_normal((n_samp, 3))
out_dir /= np.linalg.norm(out_dir, axis=1)[:, None]


def two_body_ratio(v, m_in, m_out, light):
    """Golden-rule flip rate over the static formula, at electron speed v."""
    k = np.array([0, 0, m_el * v])
    p = np.sqrt(m_in * kT_m0) * gauss
    K = k + p
    M = m_el + m_out
    mu = m_el * m_out / M
    E = m_el * v * v / 2 + (p**2).sum(1) / (2 * m_in) - (K**2).sum(1) / (2 * M)
    q = np.sqrt(2 * mu * np.clip(E, 0, None))
    p_out = m_out / M * K - q[:, None] * out_dir
    c = (p * p_out).sum(1) / np.linalg.norm(p, axis=1) / np.linalg.norm(p_out, axis=1)
    o0, o1 = overlap(0.0, light), overlap(1.0, light)
    spin = (o0 + (o1 - o0) * c * c) / overlap(1.0, False)
    return np.mean(spin * mu * q) / (m_el**2 * v)


static_hh = two_body_ratio(v_mean, 1000 * m_el, 1000 * m_el, False)
static_lh = two_body_ratio(v_mean, 1000 * m_el, m_lh, True)
assert abs(static_hh - 1) < 0.01              # residue of order m/m_h plus sampling
assert static_lh < 1e-3
recoil_hh = two_body_ratio(v_mean, m_hh, m_hh, False)
recoil_lh = two_body_ratio(v_mean, m_hh, m_lh, True)
recoil_slow = two_body_ratio(0.2 * v_mean, m_hh, m_hh, False)
assert recoil_slow > 1.1 and recoil_slow > recoil_hh
v_hole = np.sqrt(8 * kT_m0 / (np.pi * m_hh))


# ---------- hole statistics: f(1-f) sum over f sum
pref = (2 * m_hh * kT / hb2_m0)**1.5 / (2 * np.pi**2)


def hole_sum(eta, blocked):
    def g(y):
        f = expit(eta - y * y)
        return 2 * y * y * f * (expit(y * y - eta) if blocked else 1.0)
    return pref * quad(g, 0, 12, limit=200)[0]


def active_fraction(density):
    eta = brentq(lambda e: np.log(hole_sum(e, False) / density), -25, 40)
    return hole_sum(eta, True) / density


act_low, act_ex, act_high = [active_fraction(n * 1e-21) for n in (1e15, N_cm, 1e19)]
assert abs(act_low - 1) < 1e-3 and act_ex > 0.98 and act_high < 0.9
N_v = 2 * (m_hh * kT / (2 * np.pi * hb2_m0))**1.5


# ---------- Coulomb enhancement of the contact density
def contact_density(k, screen):
    """|psi(0)|^2 relative to a plane wave in an attractive screened potential."""
    r0 = 1e-5
    rhs = lambda r, y: [y[1], -(k * k + 2 / (a_ex * r) * np.exp(-r / screen)) * y[0]]
    sol = solve_ivp(rhs, (r0, 20 * screen), [r0 - r0**2 / a_ex, 1 - 2 * r0 / a_ex],
                    method="DOP853", rtol=1e-8, atol=1e-10)
    assert sol.success
    u, du = sol.y[:, -1]
    return 1 / (k * k * u * u + du * du)


g_par = 2 * np.pi / (k_mean * a_ex)
sommerfeld = g_par / (1 - np.exp(-g_par))
assert abs(contact_density(k_mean, 30 * a_ex) / sommerfeld - 1) < 0.03
debye = np.sqrt(eps_r * kT / (4 * np.pi * coul * N))
screened = contact_density(k_mean, debye)
assert 1 < screened < sommerfeld
lo, hi = [contact_density(s * k_mean, debye)**2 * s for s in (0.9, 1.1)]
exponent_scr = np.log(hi / lo) / np.log(1.1 / 0.9)
assert exponent_scr < 1
calib = (1 + m_el / m_hh)**6

# ---------- output
print(f"electron, heavy-hole, light-hole mass: {m_el}, {m_hh}, {m_lh} m0")
print(f"relative permittivity: {eps_r}")
print(f"temperature: {T:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"exciton exchange splitting: {split*1e3:.3f} meV")
print(f"free heavy-hole density N: {N_cm:.2e} cm^-3")
print(f"exciton radius a (static hole): {a_ex:.3f} nm")
print(f"exchange constant, size |A|: {A:.5f} eV nm^3")
print(f"length m A/hbar^2: {L_ex:.5f} nm")
print(f"spin cross-section sigma_s: {sigma_s:.4e} nm^2")
print(f"mean electron speed: {v_mean*1e-7:.4e} cm/s")
print(f"electron wave number at mean speed: {k_mean:.4f} nm^-1")
print(f"one-way flip rate w: {w_flip:.4e} s^-1")
print(f"spin relaxation rate 1/tau_s: {rate_s:.4e} s^-1")
print(f"spin lifetime tau_s: {1e9/rate_s:.3f} ns")
print(f"spin flip factor from matrices: {flip_factor:.6f}")
print(f"polarization decay factor, U=0 and U=0.7: {decay_0:.6f}, {decay_U:.6f}")
print("weak-well exact/Born at 0.3, 1, 2 mean speeds:",
      ", ".join(f"{x:.5f}" for x in weak_ratio))
print(f"speed exponent from exact phase shifts: {flux_exponent:.5f}")
print(f"exact/Born, example coupling, 0.5 nm well: {born_ratio:.4f}")
print(f"two-body/static, m_h = 1000 m, heavy final: {static_hh:.4f}")
print(f"two-body/static, m_h = 1000 m, light final: {static_lh:.2e}")
print(f"two-body/static, example, heavy final: {recoil_hh:.3f}")
print(f"two-body/static, example, light final: {recoil_lh:.3f}")
print(f"two-body/static, 0.2 mean speed, heavy final: {recoil_slow:.3f}")
print(f"mean heavy-hole speed: {v_hole*1e-7:.3e} cm/s")
print(f"light/heavy hole population ratio: {(m_lh/m_hh)**1.5:.3f}")
print(f"heavy-hole effective density of states: {N_v*1e21:.3e} cm^-3")
print(f"active hole fraction at 1e15 cm^-3: {act_low:.5f}")
print(f"active hole fraction at example density: {act_ex:.5f}")
print(f"active hole fraction at 1e19 cm^-3: {act_high:.3f}")
print(f"Debye screening length (holes only): {debye:.2f} nm")
print(f"contact density, unscreened Coulomb: {sommerfeld:.3f}")
print(f"contact density, screened: {screened:.3f}")
print(f"rate factor (static holes, mean speed), unscreened Coulomb: {sommerfeld**2:.2f}")
print(f"rate factor (static holes, mean speed), screened: {screened**2:.2f}")
print(f"spin lifetime with screened attraction (static holes, mean speed): {1e9/(rate_s*screened**2):.2f} ns")
print(f"local speed exponent with screened attraction: {exponent_scr:.3f}")
print(f"rate factor if a uses the electron-heavy-hole reduced mass (light-hole mixing ignored): {calib:.2f}")
print("finished without a failed check")
```

Running it gives:

```
electron, heavy-hole, light-hole mass: 0.07, 0.5, 0.08 m0
relative permittivity: 12.5
temperature: 300 K, kT = 25.85 meV
exciton exchange splitting: 0.050 meV
free heavy-hole density N: 1.00e+17 cm^-3
exciton radius a (static hole): 9.450 nm
exchange constant, size |A|: 0.06627 eV nm^3
length m A/hbar^2: 0.06088 nm
spin cross-section sigma_s: 8.8483e-04 nm^2
mean electron speed: 4.0670e+07 cm/s
electron wave number at mean speed: 0.2459 nm^-1
one-way flip rate w: 1.7993e+07 s^-1
spin relaxation rate 1/tau_s: 3.5986e+07 s^-1
spin lifetime tau_s: 27.788 ns
spin flip factor from matrices: 0.375000
polarization decay factor, U=0 and U=0.7: 0.750000, 0.750000
weak-well exact/Born at 0.3, 1, 2 mean speeds: 1.00013, 0.99991, 0.99919
speed exponent from exact phase shifts: 0.99954
exact/Born, example coupling, 0.5 nm well: 0.9946
two-body/static, m_h = 1000 m, heavy final: 0.9976
two-body/static, m_h = 1000 m, light final: 2.20e-05
two-body/static, example, heavy final: 0.760
two-body/static, example, light final: 0.044
two-body/static, 0.2 mean speed, heavy final: 1.596
mean heavy-hole speed: 1.522e+07 cm/s
light/heavy hole population ratio: 0.064
heavy-hole effective density of states: 8.872e+18 cm^-3
active hole fraction at 1e15 cm^-3: 0.99996
active hole fraction at example density: 0.99603
active hole fraction at 1e19 cm^-3: 0.721
Debye screening length (holes only): 13.36 nm
contact density, unscreened Coulomb: 2.898
contact density, screened: 2.816
rate factor (static holes, mean speed), unscreened Coulomb: 8.40
rate factor (static holes, mean speed), screened: 7.93
spin lifetime with screened attraction (static holes, mean speed): 3.51 ns
local speed exponent with screened attraction: -0.603
rate factor if a uses the electron-heavy-hole reduced mass (light-hole mixing ignored): 2.19
finished without a failed check
```
